# The planar Wulff rule for island edges, derived in two ways, part 2

Which shape minimises the edge energy $E=\oint\beta(\mathbf n)\,ds$ of a flat island at fixed area $A$? The line tension $\beta$ is positive and continuous in the outward unit normal $\mathbf n$; $\mathbf t$ is $\mathbf n$ turned counterclockwise by a right angle. Corners cost nothing extra and distant edges do not interact.

A first derivation showed that a polygon with edge distances $h_i$ and lengths $L=Mh$, $M$ symmetric, is stationary when
$$h_i=\lambda\beta_i+\mathbf c\cdot\mathbf n_i,\qquad \lambda=2A/E,$$
so its edges lie at distances $\lambda\beta_i$ from a common point $\mathbf c$. Displacements $\delta h$ that keep the area and the list of edges cost
$$\delta E=-\frac1{2\lambda}\,\delta h^TM\,\delta h,$$
with the sign left open.

The second derivation bounds the energy of any connected island $C$, convex or not, with a piecewise smooth boundary of finite length. It uses the convex region
$$K=\{\mathbf r:\ \mathbf r\cdot\mathbf n\le\beta(\mathbf n)\ \text{for every }\mathbf n\}.$$
Areas are $|C|$ and $|K|$; $w_C(x)$ and $w_K(X)$ are the total lengths of vertical sections. A map $\mathbf T=(T_1(x),T_2(x,y))$ from $C$ into $K$ matches area fractions to the left, then section fractions below. Inside $C$, $\partial_yT_2=w_K(T_1)/w_C$ and
$$T_1'\,\partial_yT_2=\frac{|K|}{|C|}\equiv g^2,\qquad g>0.$$
With $p=T_1'$ and $q=\partial_yT_2$, $p+q\ge2\sqrt{pq}$ gives
$$\int_C(T_1'+\partial_yT_2)\,dx\,dy\ge2g|C|=2\sqrt{|K||C|}.$$

The example is a one-bilayer GaN(0001) island with alternating A and B edges, normals 60 degrees apart. Edges of intermediate orientation consist of A and B segments. The inputs are $a=0.319$ nm, $\beta_A=1.5$ eV/nm, $\beta_B=1.8$ eV/nm and $A=300\ \text{nm}^2$; a GaN pair occupies $s_0=\sqrt3a^2/2$. At zero temperature $K$ is a hexagon, $\lambda=5.711\ \text{nm}^2/\text{eV}$, $h_A=8.567$ nm, $h_B=10.28$ nm, $L_A=13.85$ nm, $L_B=7.914$ nm and $E=105.06$ eV. Here
$$L_B=\frac{2}{\sqrt3}(2h_A-h_B).$$
A kink in one edge type is a segment of the other, of length $a$, inclined at 60 degrees. It costs
$$\varepsilon_A=a\left(\beta_B-\tfrac12\beta_A\right),\qquad \varepsilon_B=a\left(\beta_A-\tfrac12\beta_B\right),$$
and facet lengths are proportional to these energies:
$$L_A=\frac{4\lambda\varepsilon_A}{\sqrt3\,a},$$
likewise for B.

**From the interior to the edge.** Integrate $\partial_yT_2$ along each vertical segment of $C$. The result is $T_2$ at the top minus $T_2$ at the bottom. At a top $n_y\,ds=dx$, and at a bottom $n_y\,ds=-dx$, so integration over $x$ gives $\oint T_2n_y\,ds$. A boundary of finite length is met finitely often by almost every vertical line, so re-entrant shapes only add segments. Integrating $T_1'$ along horizontal segments gives $\oint T_1n_x\,ds$ in the same way. No derivative of $T_2$ with respect to $x$ is used, so it may jump there. On a vertical piece of boundary $n_y=0$, and any value of $T_2$ in the section may be taken. Hence

$$\int_C(T_1'+\partial_yT_2)\,dx\,dy=\oint\mathbf T\cdot\mathbf n\,ds .$$

The image $\mathbf T$ lies in $K$, and the definition of $K$ says $\mathbf T\cdot\mathbf n\le\beta(\mathbf n)$. Altogether

$$\boxed{\,E_C=\oint\beta\,ds\ \ge\ \oint\mathbf T\cdot\mathbf n\,ds\ \ge\ 2\sqrt{|K||C|}\,} .$$

For an ellipse with semi-axes 14 nm and 6.821 nm, again of area $300\ \text{nm}^2$, the edge energy is 121.98 eV. The boundary flux and the interior integral are both 111.24 eV, and the bound is 105.06 eV. For 400 random outlines, the lowest ratio of energy to bound was 1.054.

Separate pieces cannot do better. If areas $A_j$ add to $A$, their energies add to at least $2\sqrt{|K|}\sum_j\sqrt{A_j}$. This exceeds $2\sqrt{|K|A}$ when there are two or more pieces, because the square of $\sum_j\sqrt{A_j}$ contains positive cross terms besides $A$.

**The bound is reached.** Take a smooth point $\mathbf r$ on the boundary of $K$. If $\mathbf r\cdot\mathbf m<\beta(\mathbf m)$ held for every direction $\mathbf m$, continuity would leave a smallest positive margin and $\mathbf r$ would be an interior point. So some $\mathbf m$ gives equality. Its line touches $K$ at $\mathbf r$ without cutting it. At a smooth point the tangent is the one line that does so, and $\mathbf m$ is the normal $\mathbf n$. Therefore $\beta(\mathbf n)=\mathbf r\cdot\mathbf n$ along the boundary, apart from corners, which have no length:

$$\oint_{\partial K}\beta\,ds=\oint_{\partial K}\mathbf r\cdot\mathbf n\,ds=2|K| .$$

For $\lambda K$ the energy is $2\lambda|K|$ and the area is $A=\lambda^2|K|$, so $E=2\sqrt{A|K|}$. The island $\lambda K$ attains the bound. Each of its facets lies at $h=\lambda\beta$, which is the rule again.

**No other shape does.** If an island reaches the bound, $p+q=2\sqrt{pq}$ must hold almost everywhere, so $T_1'=\partial_yT_2=g$. A connected island has no gap in its range of $x$, and therefore $T_1=gx+\text{constant}$. The second equality gives $w_K(T_1(x))=g\,w_C(x)$. This says that $K$ and the enlarged island $gC$ have the same profile of vertical section lengths, up to a shift. Place both centroids at the origin. The profile fixes the $x$ coordinate of the centroid, so the shift vanishes.

The $x$ axis could have had any direction, so the profiles agree for all directions. For a wave vector $\mathbf k$ along $x$, the integral of $e^{-i\mathbf k\cdot\mathbf r}$ over a region equals $\int e^{-ikx}w(x)\,dx$. All Fourier components of the two regions thus agree, and the regions coincide up to a set of zero area. The equilibrium island is unique apart from translation.

**Missing facets.** For an orientation that does not appear, the constraint need not be touched. The tangent distance $h(\mathbf n)$, the largest value of $\mathbf r\cdot\mathbf n$ in the island, then obeys $h(\mathbf n)\le\lambda\beta(\mathbf n)$. Let $\beta_B=2.2\beta_A$. The formula for $L_B$ would give a negative length, and the kink energy $\varepsilon_B$ is negative: a B edge lowers its energy by breaking up into A edges. The island is a triangle of A edges. Its tangent distance in the B direction is $2h_A$, not $2.2h_A$. Proportionality therefore holds for facets that are present and becomes an inequality for the rest. Both types appear when $\tfrac12<\beta_B/\beta_A<2$.

**Rounded edges.** At nonzero temperature a one-dimensional edge with short-range interactions contains kinks and has no true facets. The tension is then a free energy $\beta(\theta,T)$, smooth in the normal angle $\theta$. If $\beta+\beta''>0$, with primes denoting angular derivatives, the boundary of $K$ is $\mathbf r=\beta\mathbf n+\beta'\mathbf t$. Since $\mathbf n'=\mathbf t$ and $\mathbf t'=-\mathbf n$,

$$\frac{d\mathbf r}{d\theta}=\beta'\mathbf n+\beta\mathbf t+\beta''\mathbf t-\beta'\mathbf n=(\beta+\beta'')\mathbf t .$$

The tangent distance is still $\lambda\beta$, while the radius of curvature is $\lambda\tilde\beta$, where $\tilde\beta=\beta+\beta''$ is the stiffness. Tension sets position and stiffness sets roundness.

For GaN at 1000 K both can be estimated by treating an A edge as a path that never turns back. A flat segment advances $a$ with weight $w_f=e^{-a\beta_A/k_BT}$. A segment inclined up or down advances $a/2$ with weight $w_k=e^{-a\beta_B/k_BT}$. The sum over paths of $N$ half-steps obeys $Z_N=w_fZ_{N-2}+2w_kZ_{N-1}$. Inserting $Z_N\propto y^{-N}$ gives

$$1=w_fy^2+2w_ky,\qquad \beta_A(T)=\frac{2k_BT\ln y}{a},$$

because the free energy $Nk_BT\ln y$ belongs to a length $Na/2$. The two terms $p_f=w_fy^2$ and $p_k=2w_ky$ are the probabilities of the segment types. The mean advance is $(2p_f+p_k)a/2=(1+p_f)a/2$, so inclined segments have density $\rho=2p_k/[a(1+p_f)]$. Each adds a height $\pm\sqrt3a/2$ with independent sign, so the height variance over length $\ell$ is $3a^2\rho\ell/4$. A small tilt $\phi=z/\ell$ costs $\tfrac12\tilde\beta\ell\phi^2$, which implies a variance $k_BT\ell/\tilde\beta$. Equating the two,

$$\tilde\beta=\frac{4k_BT}{3a^2\rho}.$$

For B edges the two tensions are interchanged. The tensions fall to 1.489 and 1.742 eV/nm, and their ratio from 1.20 to 1.17. The stiffnesses are 8.78 and 1.67 eV/nm. Segments that turn back, which are left out here, would lower the A value by about 1%. With the zero-temperature $\lambda$, the radii at mid-edge are 50 nm for A and 9.5 nm for B. These radii hold only near the middle of an edge. Where the edge is tilted it contains additional kinks of one sign, so its stiffness is lower and it curves more strongly. An arc of constant radius $R$ over a chord $L$ would bulge by about $L^2/(8R)$, or 0.5 nm for A and 0.8 nm for B. The actual bulges are larger, especially for A. Even the lower estimate for B is about three atomic rows of 0.276 nm, so a B edge 7.9 nm long is visibly curved in this model.

### What each derivation assumes

Both assume a local edge energy and fixed area. The first needs a finite list of normals, all present, and their tensions alone. It yields edge lengths, the common point and the cost of displacements, but shows only that the shape is stationary. The second needs a positive, continuous tension for every orientation. It proves that the minimum is global and unique, and it covers missing facets and curved edges.

The second also settles the sign left open in the first half: $\delta E=-\delta h^TM\delta h/(2\lambda)$ cannot be negative at fixed area. Moving all three A facets by one row, with the B facets adjusted to keep the area, costs 263 meV on average for the two directions. Treating this zero-temperature cost, which ignores thermal rounding, as a spring at 86.17 meV gives a root-mean-square displacement of

$$0.276\sqrt{86.17/(2\times263)}=0.11\ \text{nm}.$$

This is less than one row, so discreteness matters for this collective motion. The number does not describe single facets.

### The model beside real GaN

The lattice constant and bilayer height of 0.259 nm are close to those of GaN, and 1000 K is a plausible temperature for molecular beam epitaxy. The tensions are not measured values; real ones depend on the gallium and nitrogen supply and on the edge structure. Six corners at a rough 0.1 eV each add 0.57% to the energy and do not move the zero-temperature facets while there are six corners. The thermal results are far more sensitive, because every kink has two corners. If convex and re-entrant corners both cost 0.1 eV, each kink energy rises by 0.2 eV, which doubles $\varepsilon_B$. Kinks then become rarer by a factor of up to $e^{0.2/0.086}\approx10$, the edges are much stiffer and straighter, and facet lengths no longer measure kink energies. For a surface stress of 1 N/m and a modulus of 300 GPa, a dimensional estimate of the elastic interaction between opposite edges is $4\times10^{-6}$ eV/nm, negligible beside the tensions.

The assumption most exposed during growth is equilibrium. If A and B edges advance steadily from a small nucleus, their distances follow their speeds, and $h_B/h_A$ can lie anywhere from $\tfrac12$ to 2 instead of at the equilibrium value, which in this model is 1.2 at zero temperature and 1.17 at 1000 K. The time to recover can be estimated for an isotropic edge of mean tension $\bar\beta$. Edge atoms carry a current $J=-(a\nu e^{-Q/k_BT}/k_BT)\,\partial_s\mu$, with $\mu=s_0\bar\beta\kappa$. Here $\kappa$ is the curvature, $\nu$ the attempt rate and $Q$ the total barrier for creating and moving an edge atom. Conservation gives the normal speed $-s_0\partial_sJ=B\,\partial_s^2\kappa$, with $B=s_0^2a\nu\bar\beta e^{-Q/k_BT}/k_BT$. A ripple $\epsilon\cos n\theta$ on a circle of radius $R$ changes $\kappa$ by $(n^2-1)\epsilon\cos n\theta/R^2$. Two derivatives along the edge supply $-n^2/R^2$, so the ripple decays in

$$\tau_n=\frac{R^4}{B\,n^2(n^2-1)} .$$

For $n=3$, equal area and $\nu=10^{13}\ \text{s}^{-1}$, this is 3.3 s if $Q=2.0$ eV and about 1100 s if $Q=2.5$ eV. The estimate omits the nucleation of new rows on facets and the anisotropy of the stiffness. It also omits a change of composition. If A and B are zigzag edges ending in opposite species, the island holds $(L_A-L_B)/a$ more atoms of one species than of the other, about 19 here and none for a regular hexagon. Changing $h_B/h_A$ then requires exchange of gallium or nitrogen with the surroundings, not only transport along the edge. The equilibrium ratio can be expected after a growth interruption that is long compared with the actual relaxation time, provided that the island neither evaporates nor merges meanwhile. The remaining values are in the numerical output below.

## Computed results

```
irregular island, tensions: [1.   1.1  0.95 1.2  1.05 0.9 ]
  h/(lam*beta), arbitrary origin: [1.0416 1.0352 0.9965 0.9682 0.9673 1.008 ]
  h/(lam*beta), common point: [1. 1. 1. 1. 1. 1.]
  dimension of null space of M: 2
free 24-gon, largest relative error of rule: 5.4e-09
free 24-gon, energy / lower bound: 1.0029
400 random outlines, lowest energy / bound: 1.0539
GaN inputs (rough): a, bilayer height = 0.319 0.259 nm
  beta_A, beta_B = 1.5 1.8 eV/nm; area = 300.0 nm^2; T = 1000.0 K
area |K|: 9.197 eV^2/nm^2
scale lam: 5.711 nm^2/eV
distance h_A: 8.567 nm
distance h_B: 10.28 nm
facet length L_A: 13.85 nm
facet length L_B: 7.914 nm
GaN pairs in island: 3404
minimum edge energy: 105.06 eV
h_B/h_A at scanned energy minimum: 1.2
energy of regular hexagon: 106.38 eV
energy of triangle with A edges: 118.45 eV
energy of circle: 111.71 eV
ellipse semi-axis p: 14 nm
ellipse semi-axis q: 6.821 nm
ellipse: integral of div T: 111.24 eV
ellipse: boundary flux of T: 111.24 eV
ellipse: edge energy: 121.98 eV
kink energy in A edge: 0.335 eV
kink energy in B edge: 0.1914 eV
missing facet, beta_B/beta_A: 2.2
missing facet, actual tangent distance h_B/h_A: 2
chemical potential excess per GaN pair: 15.43 meV
thermal energy kT: 86.17 meV
thermal tension A: 1.489 eV/nm
thermal stiffness A: 8.783 eV/nm
mid-edge radius A (T=0 lam): 50.2 nm
thermal tension B: 1.742 eV/nm
thermal stiffness B: 1.67 eV/nm
mid-edge radius B (T=0 lam): 9.54 nm
thermal tension ratio B/A: 1.17
atomic row spacing: 0.276 nm
cost of moving all A facets one row: 263 meV
rms fluctuation of h_A in this mode: 0.11 nm
corner energy input (rough): 0.1 eV
six corners / edge energy: 0.57 %
elastic inputs (rough): 1.0 N/m; 300.0 GPa
elastic edge interaction estimate: 4e-06 eV/nm
edge attempt rate input (rough): 1e+13 1/s
threefold relaxation time, barrier 2.0 eV: 3.3 s
threefold relaxation time, barrier 2.5 eV: 1.1e+03 s
```
